\section*{Maximum Unity-Gain Responsivity of a Photodetector at 1310 and 1550 nm}

\section{Problem}

A germanium photodetector receives steady monochromatic light of optical power $P$ and delivers a photocurrent $I$, from which the dark current has been subtracted. Its responsivity is
\begin{equation}
R=\frac{I}{P}.
\label{eq:def}
\end{equation}
The power $P$ is the power incident on the detector, including any part that is reflected or transmitted. The external quantum efficiency $\eta$ is the mean number of electron--hole pairs generated and collected per incident photon, where a partly collected pair counts as the corresponding fraction of a pair. Unity gain means that a collected pair is not multiplied by an avalanche and does not cause the contacts to inject further carriers. The response is assumed linear, with each absorption event involving one photon.

\begin{enumerate}
\item[(a)] Express $R$ in terms of $\eta$ and the vacuum wavelength $\lambda$.
\item[(b)] Find the largest value that $R$ can take at 1310 nm and at 1550 nm, and the corresponding photocurrents for $P=1.0$ mW.
\item[(c)] Explain why, for equal $\eta$, the responsivity is larger at the longer wavelength. Does a responsivity above 1 A/W conflict with energy conservation?
\end{enumerate}

Energies of single photons are given in electronvolts and responsivities in amperes per watt, which are the natural units here. The two maximum responsivities are also converted to atomic units.

\section{Hints}

\begin{enumerate}
\item Optical power is energy per time and current is charge per time. What connects them is a number of events per time. Which events?
\item How much energy does light of frequency $\nu=c/\lambda$ give up in one absorption event? Consider which pairs of energy levels a weak oscillating field can connect.
\item An absorbed photon creates two mobile carriers, each of charge magnitude $e$. Before writing $2e$ for the charge in the external circuit, find the charge that a carrier induces on a contact, and follow it while the carrier moves.
\item To bound $\eta$, compare the photon energy with the energy needed for two pairs. The gap of germanium is roughly 0.7 eV.
\item For part (c), state what is held fixed when the wavelengths are compared: the optical power, or the number of photons per second.
\end{enumerate}

\section{Solution}

\subsection{Energy taken from the light per absorption}

Take two electron states with energies $E_1<E_2$ and write $\omega_{21}=(E_2-E_1)/\hbar$. Light of angular frequency $\omega=2\pi\nu$ couples them through a matrix element $V\cos\omega t$, with $V$ real. If the electron starts in state 1, first-order perturbation theory gives the amplitude of state 2 at time $t$:
\begin{align}
a_2(t)&=-\frac{i}{\hbar}\int_0^t V\cos(\omega t')\,e^{i\omega_{21}t'}\,dt'
\nonumber\\
&=-\frac{iV}{2\hbar}\int_0^t\left[e^{i(\omega_{21}+\omega)t'}+e^{i(\omega_{21}-\omega)t'}\right]dt'
\nonumber\\
&=-\frac{V}{2\hbar}\left[\frac{e^{i(\omega_{21}+\omega)t}-1}{\omega_{21}+\omega}
+\frac{e^{i(\omega_{21}-\omega)t}-1}{\omega_{21}-\omega}\right].
\end{align}
The second line uses $\cos\omega t'=(e^{i\omega t'}+e^{-i\omega t'})/2$. In the third, the factor $1/i$ from each integral cancels the $i$ in front.

The first term in the bracket has magnitude at most $2/(\omega_{21}+\omega)$, however long the light acts. The second grows to magnitude $t$ when $\omega_{21}\to\omega$. Near this resonance the first term is therefore negligible once $\omega t\gg1$. With $|e^{i\theta}-1|=2|\sin(\theta/2)|$, the transition probability becomes
\begin{equation}
|a_2(t)|^2\simeq\frac{V^2}{\hbar^2}\,
\frac{\sin^2[(\omega_{21}-\omega)t/2]}{(\omega_{21}-\omega)^2}.
\end{equation}
It is largest at $\omega_{21}=\omega$, and its central peak ends at $|\omega_{21}-\omega|=2\pi/t$, so it narrows as the light acts longer. First order requires the probability to stay small, $Vt/2\hbar\ll1$. If the light also acts long enough for the width of the peak to be negligible compared with $\omega$, the energy gained by the electron, and lost by the light, is
\begin{equation}
E=E_2-E_1=\hbar\omega=h\nu=\frac{hc}{\lambda}.
\label{eq:photon}
\end{equation}
This is the photon energy. The wavelength is the vacuum one because $\nu=c/\lambda$ has been used. Inside germanium the wavelength is shorter, but the frequency, and hence $E$, is unchanged.

The resonance can also be located without assuming a small transition probability. Numerical integration of the Schr\"odinger equation for a two-level system, driven with period $\lambda/c$ until the transfer is nearly complete, gives the level spacing that absorbs best. For $V=3.0\times10^{-4}$ hartree and a drive $V\cos\omega t$ that starts at $t=0$, it is 0.94646 eV at 1310 nm and 0.79992 eV at 1550 nm. Equation~\eqref{eq:photon} gives 0.94644 eV and 0.79990 eV. The differences, two to three parts in $10^5$ of the photon energy, are due to the finite strength of the drive. Their size and sign depend on the phase at which the drive starts, and they shrink when the drive is made weaker and correspondingly longer.

\subsection{Charge in the circuit per pair}

Model the detector as a uniform layer between large parallel contacts at $x=0$ and $x=w$, held at a constant voltage. Electrostatics is linear, so the charge that a carrier induces on the contacts adds to the constant charge due to the bias and any fixed space charge. It can be found with both contacts grounded.

Consider first a thin sheet of total charge $q$ at position $x$, parallel to contacts of area $A$. Let $F_L$ and $F_R$ be the $x$ components of the field to its left and right, and $\varepsilon$ the permittivity. Equal contact potentials and Gauss's law require
\begin{align}
F_L\,x+F_R\,(w-x)&=0,\\
\varepsilon A\,(F_R-F_L)&=q.
\end{align}
The first equation gives $F_L=-F_R(w-x)/x$. Inserted in the second, this yields
\begin{equation}
\varepsilon A F_R\left(1+\frac{w-x}{x}\right)=\varepsilon A F_R\,\frac{w}{x}=q,
\qquad
F_R=\frac{q}{\varepsilon A}\,\frac{x}{w}.
\end{equation}
The outward normal of the right contact points towards $-x$, so its surface carries the charge
\begin{equation}
Q_R(q,x)=-\varepsilon A F_R=-q\,\frac{x}{w}.
\label{eq:induced}
\end{equation}
A sheet is a superposition of point charges at the same depth. Between contacts wide enough for edge effects to be neglected, each of them induces the same total charge per unit of its own charge. Equation~\eqref{eq:induced} therefore holds for a single carrier as well.

Now create a pair at $x$, and let the field drive the electron to $x=w$ and the hole to $x=0$. The charges induced on the right contact change by
\begin{align}
\Delta Q_{\text{electron}}&=Q_R(-e,w)-Q_R(-e,x)
=e-e\,\frac{x}{w}=e\left(1-\frac{x}{w}\right),\\
\Delta Q_{\text{hole}}&=Q_R(+e,0)-Q_R(+e,x)
=0+e\,\frac{x}{w}=e\,\frac{x}{w}.
\end{align}
These changes are supplied through the external wire while the carriers move. Their sum is
\begin{equation}
\Delta Q=e\left(1-\frac{x}{w}\right)+e\,\frac{x}{w}=e.
\label{eq:onecharge}
\end{equation}
When the electron enters the right contact, it neutralizes the charge $+e$ that it has induced there, so its entry requires no further charge from the wire. If the hole is still moving at that time, the rest of its share flows until it reaches the left contact.

Both carriers contribute to the current, but each crosses just part of the layer, and the two parts add up to one full width. For a pair created at $x/w=0.30$, a finite-difference solution of Poisson's equation gives 0.700 $e$ from the electron and 0.300 $e$ from the hole, with total 1.000 $e$. The creation depth changes the shares but not the sum. If a carrier is trapped or recombines on the way, less than $e$ flows; such a pair counts in $\eta$ as the fraction of $e$ that it delivers.

\subsection{Part (a): the responsivity}

Light of power $P$ brings energy $P$ per unit time in portions $E$. The mean number of incident photons per unit time is therefore
\begin{equation}
\Phi=\frac{P}{E}=\frac{P\lambda}{hc}.
\label{eq:flux}
\end{equation}
Of these, the fraction $\eta$ gives collected pairs, and each pair moves the charge $e$ through the circuit:
\begin{equation}
I=\eta\,e\,\Phi=\eta\,e\,\frac{P\lambda}{hc}.
\label{eq:current}
\end{equation}
Division by $P$ gives
\begin{equation}
R=\frac{\eta\,e}{E}=\eta\,\frac{e\lambda}{hc}.
\label{eq:R}
\end{equation}
Random photon arrivals make the current fluctuate about this value. They do not change its mean.

\subsection{Part (b): the maximum}

At a given wavelength, $R$ is largest when $\eta$ is largest. Two pairs need at least twice the gap, roughly 1.4 eV. The photon energies, 0.94644 eV and 0.79990 eV, exceed one gap but fall well short of two. A single photon can therefore pay for one pair and not for a second. Carriers may gain more energy from the bias field and create further pairs, but that is avalanche gain, which the problem excludes. Hence $\eta\le1$ and
\begin{equation}
R_{\max}=\frac{e\lambda}{hc}=\frac{e}{E}.
\label{eq:Rmax}
\end{equation}

The unit follows from $1~\text{A/W}=1~\text{C/J}=1~\text{V}^{-1}$. If $E$ is a number $u$ of electronvolts, then $E/e$ is $u$ volts, and $R_{\max}$ is $1/u$ in A/W. Thus
\begin{align}
R_{\max}(1310~\text{nm})&=\frac{1}{0.94644}~\text{A/W}=1.0566~\text{A/W},\\
R_{\max}(1550~\text{nm})&=\frac{1}{0.79990}~\text{A/W}=1.2502~\text{A/W}.
\end{align}
In atomic units these are 28.751 and 34.019 elementary charges per hartree. For $P=1.0$ mW, the largest photocurrents $I=R_{\max}P$ are 1.0566 mA and 1.2502 mA.

These values contain no property of germanium apart from the argument that $\eta$ cannot exceed one. They are upper bounds. Reflection, incomplete absorption and recombination place a real detector below them. With a common efficiency of 0.80, for instance, equation~\eqref{eq:R} gives
\begin{align}
R(1310~\text{nm})&=0.80\times1.0566~\text{A/W}=0.845~\text{A/W},\\
R(1550~\text{nm})&=0.80\times1.2502~\text{A/W}=1.000~\text{A/W}.
\end{align}

\subsection{Part (c): why the longer wavelength gives more current}

For equal $\eta$, the ratio of the responsivities follows from equation~\eqref{eq:R}, in which everything but the wavelength cancels:
\begin{equation}
\frac{R(1550~\text{nm})}{R(1310~\text{nm})}
=\frac{1550}{1310}=1.1832.
\label{eq:ratio}
\end{equation}
The origin of this factor is the photon rate. One milliwatt contains $6.5947\times10^{15}$ photons per second at 1310 nm and $7.8029\times10^{15}$ at 1550 nm, and the ratio of these rates is again 1.1832. Each photon carries less energy at the longer wavelength, so more of them are needed to make up the same power. Since each incident photon yields the same mean charge $\eta e$ at both wavelengths, the current rises in proportion to their number.

A 1550 nm photon thus does not release more charge than a 1310 nm photon. The latter brings 0.14655 eV more energy, but this surplus creates no second pair. It first appears as additional energy of the electron and hole within their bands, and is passed to the lattice as heat when the carriers relax towards the band edges. Responsivity counts charge per unit of optical energy, so energy that produces no charge lowers it.

The comparison depends on what is held fixed. If the two beams have equal photon rates $\Phi$ instead of equal powers, the first form of equation~\eqref{eq:current}, $I=\eta e\Phi$, contains no wavelength. The currents are then equal. The 1310 nm beam carries more power by the factor 1.1832, which compensates its lower responsivity.

A responsivity above 1 A/W does not conflict with energy conservation, because it is a charge per energy and not an efficiency. Suppose that the detector itself drives a load at voltage $U$, with no other source in the circuit and no net heat drawn from the surroundings. The electrical power $IU$ cannot exceed $P$, so
\begin{equation}
IU\le P\quad\Longrightarrow\quad U\le\frac{P}{I}=\frac{1}{R}.
\end{equation}
At the maximum responsivity for 1550 nm, this bound is 0.79990 V, the photon energy divided by $e$. It is a bound from energy conservation alone and not an estimate of the voltage that a device reaches. Under reverse bias, the same photocurrent can flow through a load at a higher voltage, because the bias source supplies the additional energy.

The growth of $R$ with $\lambda$ cannot continue indefinitely. When the photon energy drops below the gap, a photon can no longer lift an electron across it unaided, and $\eta$ falls towards zero. The factor $e\lambda/(hc)$ still grows, but it then multiplies a vanishing efficiency. At the other end, once the photon energy exceeds twice the gap, energy conservation no longer forbids a second pair, and the argument for $\eta\le1$ used in part (b) fails.

\section{Variation 1: unequal efficiencies}

\textbf{Question.} A detector has $\eta=0.90$ at 1310 nm and $\eta=0.70$ at 1550 nm. These are chosen values. At which wavelength is its responsivity larger, and what decides the order in general?

\textbf{Solution.} Equation~\eqref{eq:R} gives
\begin{align}
R(1310~\text{nm})&=0.90\times1.0566~\text{A/W}=0.951~\text{A/W},\\
R(1550~\text{nm})&=0.70\times1.2502~\text{A/W}=0.875~\text{A/W}.
\end{align}
The order is reversed. In general, with $\lambda_1<\lambda_2$ and efficiencies $\eta_1,\eta_2$, the longer wavelength has the larger responsivity when
\begin{equation}
\eta_2\lambda_2>\eta_1\lambda_1
\quad\Longleftrightarrow\quad
\frac{\eta_2}{\eta_1}>\frac{\lambda_1}{\lambda_2}.
\label{eq:breakeven}
\end{equation}
Here the right-hand side is $1310/1550=0.8452$, while the efficiency ratio is $0.70/0.90=0.7778$. The loss of efficiency outweighs the gain in photon number.

This case matters for germanium, whose absorption weakens towards 1550 nm. Let the light cross an absorbing layer of thickness $L$ once. The power inside obeys $dP/dz=-\alpha P$, where $\alpha$ is the absorption coefficient, so a fraction $e^{-\alpha L}$ of the entering power leaves at the far side. If a fraction $r$ is reflected at the entrance and a fraction $\kappa$ of the generated pairs is collected, then
\begin{equation}
\eta=(1-r)\,\kappa\left(1-e^{-\alpha L}\right).
\end{equation}
Take $r$ and $\kappa$ to be the same at both wavelengths. There are two limits:
\begin{itemize}
\item For a thick layer, $\alpha L\gg1$ at both wavelengths, the exponential is negligible. The efficiencies become equal, and the ratio~\eqref{eq:ratio} applies.
\item For a thin layer, $\alpha L\ll1$, the expansion $1-e^{-\alpha L}\simeq\alpha L$ gives $\eta_2/\eta_1\simeq\alpha_2/\alpha_1$. The longer wavelength then wins if its absorption coefficient is more than 0.8452 of that at 1310 nm.
\end{itemize}
Equal quantum efficiency is thus a condition on the device. A sufficiently long absorption path helps to meet it, provided that the collected fraction $\kappa$ stays the same at both wavelengths and does not drop as the path is lengthened.

\section{Variation 2: a responsivity above the bound}

\textbf{Question.} A detector is reported to have a responsivity of 1.2502 A/W at 1310 nm. Can it have unity gain?

\textbf{Solution.} Let $M$ be the mean charge through the circuit per collected primary pair, in units of $e$. The charge $e$ in equation~\eqref{eq:current} is replaced by $Me$, so that
\begin{equation}
R=\eta M\,\frac{e\lambda}{hc}=\eta M\,R_{\max}.
\end{equation}
Solving for the product gives
\begin{equation}
\eta M=\frac{R}{R_{\max}}=\frac{1.2502}{1.0566}=1.183.
\end{equation}
With $M=1$ this would require $\eta>1$, which was excluded in part (b) for this photon energy. If the report is correct, the detector has gain, and since $\eta\le1$, that gain is at least 1.183. Its actual value remains unknown, because the responsivity fixes the product $\eta M$ and not its factors: an efficiency of 0.80 would imply $M=1.183/0.80=1.48$.

The other possibility is an error in the report. If the optical power was underestimated, or dark current was left in the photocurrent, the quotient $I/P$ comes out too large. The wavelength should be checked as well, since 1.2502 A/W is the unity-gain maximum at 1550 nm. The same reading that signals gain at 1310 nm is compatible with $M=1$ and $\eta=1$ at the longer wavelength.

The numerical output below lists the values used here.

\section*{Numbers as computed}
\begin{verbatim}
optical power: 1.0 mW
rough germanium gap (input): 0.7 eV
twice the rough gap: 1.4 eV
--- wavelength: 1310 nm
photon energy h*c/wavelength: 0.94644 eV
resonant level spacing: 0.94646 eV
photon rate: 6.5947e+15 1/s
maximum responsivity: 1.0566 A/W
same, atomic units: 28.751 e/hartree
independent responsivity: 1.0565 A/W
maximum photocurrent: 1.0566 mA
R at common eta 0.80: 0.8453 A/W
R at unequal eta 0.90: 0.9509 A/W
--- wavelength: 1550 nm
photon energy h*c/wavelength: 0.79990 eV
resonant level spacing: 0.79992 eV
photon rate: 7.8029e+15 1/s
maximum responsivity: 1.2502 A/W
same, atomic units: 34.019 e/hartree
independent responsivity: 1.2500 A/W
maximum photocurrent: 1.2502 mA
R at common eta 0.80: 1.0001 A/W
R at unequal eta 0.70: 0.8751 A/W
--- comparison
responsivity ratio 1550/1310: 1.1832
photon energy difference: 0.14655 eV
break-even eta(1550)/eta(1310): 0.8452
chosen unequal eta ratio: 0.7778
--- circuit charge of one pair
creation depth / layer width: 0.30
electron share: 0.700 e
hole share: 0.300 e
total: 1.000 e
\end{verbatim}
